# Why identical pulses give shrinking conductance updates in ferroelectric memory devices

In the memory device modelled here, the first of 32 identical pulses raises the conductance by 10.6 µS and the last by 0.26 µS. Yet 34% of the ferroelectric grains are still unswitched before that last pulse. If the update simply followed the number of grains left, it would be $0.34\times10.6=3.6$ µS. A further factor of 14 is missing.

Three contributions can shrink the update: fewer grains remain, the remaining grains are harder to switch, and switched polarization lowers the field on the others. They are isolated here in turn.

## The device and the grain law

A hafnium-zirconium oxide capacitor, 10 nm thick and 200 nm square, sits on the floating gate of a transistor. It contains 400 grains, taken as independent. At pulse field $E$, an unswitched grain with activation field $E_a$ switches at the constant rate $1/\tau$, where

$$\tau=\tau_0\,e^{(E_a/E)^2},\qquad \tau_0=0.1\ \text{ns}.$$

A constant rate means that the grain has no memory of earlier pulses. It survives a pulse of length $t_p=100$ ns with probability $e^{-t_p/\tau}$, so it switches with probability

$$p=1-e^{-t_p/\tau}.$$

The activation fields are normally distributed, with mean 5.0 and standard deviation 0.6 MV/cm, and $E=1.6$ MV/cm. For the median grain $(5.0/1.6)^2=9.77$, which gives $\tau=1.74$ µs and $p=0.056$.

A grain's one-pulse threshold $E_{th}$ is the field at which $p=1/2$. Then $t_p/\tau=\ln2$, so $(E_a/E_{th})^2=\ln[t_p/(\tau_0\ln2)]=7.27$ and $E_{th}=E_a/2.70$. The mean threshold is 1.85 MV/cm. The threshold is not sharp: a weaker pulse may still switch the grain, with a smaller probability. This is why a second identical pulse does anything.

## From switched grains to conductance

Let $C_F=2.66$ and $C_M=2.30$ µF/cm² be the capacitances per area of film and gate oxide, and $r=100$ the ratio of gate area to film area. The applied voltage divides as $V=V_F+V_g$ between film and floating gate. A neutral floating gate requires

$$C_FV_F+P=rC_MV_g .$$

Inserting $V_F=V-V_g$ and collecting $V_g$ gives

$$V_g=\frac{C_FV+P}{C_F+rC_M}.$$

With a switched fraction $s$, the polarization is $P=-P_r+2P_rs$, so $V_g$ is linear in $s$. For $2P_r=30$ µC/cm² its full swing is $30/(2.66+230.2)=0.129$ V.

The transistor is normally on, with threshold $-0.30$ V, and is read at $V=0$. Its conductance is taken as linear in $V_g$. With mobility 200 cm²/Vs and equal channel width and length, the full range is $200\times2.30\times10^{-6}\times0.129$ S $=59$ µS. Conductance updates are therefore proportional to the fractions switched. For now the field on the film is held fixed.

## First contribution: fewer grains

Let $S_n$ be the mean unswitched fraction after $n$ pulses, with $S_0=1$, and let $h_n$ be the average of $p$ over the grains surviving just before pulse $n$. The mean update is

$$D_n=S_{n-1}-S_n=S_{n-1}h_n .$$

If all grains are identical, $h_n=p$ and $S_n=(1-p)^n$. Then $D_{n+1}/D_n=1-p$. Updates shrink geometrically although no grain is easier than another, so shrinkage alone is no evidence for a spread of thresholds.

## Second contribution: harder grains

Now let $p$ differ between grains. Write $\langle\cdot\rangle_n$ for the average over survivors before pulse $n$, and $V_n=\langle p^2\rangle_n-h_n^2$ for the variance of $p$. The pulse multiplies the weight of each class of grain by $1-p$, and the total weight by $1-h_n$. Hence

$$h_{n+1}=\frac{\langle p(1-p)\rangle_n}{1-h_n}
=\frac{h_n-h_n^2-V_n}{1-h_n}=h_n-\frac{V_n}{1-h_n}.$$

The survivors become harder on average whenever they differ. Since $S_n=S_{n-1}(1-h_n)$, the ratio of successive updates is

$$\frac{D_{n+1}}{D_n}=(1-h_n)\frac{h_{n+1}}{h_n}=1-h_n-\frac{V_n}{h_n}.$$

The term $h_n$ is depletion, and $V_n/h_n$ is selection. Selection is the larger when $V_n>h_n^2$.

For the first pulse $h_1=0.179$ and $V_1=0.0670$. Depletion removes 0.179 and selection $0.0670/0.179=0.374$, leaving a ratio of 0.447. The second update is thus less than half the first, mainly through selection.

Perfectly sharp thresholds are a limiting case. Each $p$ is then 0 or 1, so $p^2=p$ and $h_n+V_n/h_n=\langle p^2\rangle_n/h_n=1$. The first pulse switches every grain it can, and the second does nothing.

## Weighing the two over the whole train

Over 32 pulses,

$$\frac{D_{32}}{D_1}=S_{31}\,\frac{h_{32}}{h_1}=0.3425\times0.0705=0.024 .$$

The second factor is the missing factor of 14. The mean threshold of the survivors has risen from 1.85 to 2.07 MV/cm.

These factors do not say what would happen without selection, because selection also affects $S_{31}$. Identical grains with $p=0.179$ would give $D_{32}/D_1=(1-0.179)^{31}\approx0.002$, which is smaller still. They would nearly exhaust the pool, whereas hard grains preserve it. At fixed first update, the spread in this example hastens the early decline but leaves a longer tail.

A comparison better suited to a memory fixes the number of pulses $N\ge2$ and the final fraction $S_N$. Put $q=1-p$, so that $S_n=\langle q^n\rangle$, averaged over the initial population. For $n<N$ the function $x^{N/n}$ is convex, and Jensen's inequality gives

$$\langle q^n\rangle^{N/n}\le\langle q^N\rangle
\quad\Rightarrow\quad S_n\le S_N^{\,n/N}.$$

The right-hand side is the curve for identical grains with the same end point. Taking $n=1$ and $n=N-1$,

$$D_1\ge1-S_N^{1/N},\qquad D_N\le S_N^{(N-1)/N}-S_N .$$

Equality requires identical grains, because the function is strictly convex. Between fixed end points, a spread in $p$ therefore enlarges the first update and reduces the last.

In the example $S_{32}=0.338$. Identical grains reaching it need $p=0.0333$:

| | first update | last update | last/first |
|---|---|---|---|
| identical grains | 0.033 | 0.012 | 0.35 |
| distributed grains | 0.179 | 0.0043 | 0.024 |

In this comparison depletion alone gives a threefold decline, and the spread turns it into a fortyfold one.

## Why the tail is close to $1/n$

Let $f(y)$ be the density of $y=\ln\tau$, with times in a common unit. After total pulse time $t$,

$$S(t)=\int f(y)\,e^{-te^{-y}}dy .$$

Differentiate with respect to $\ln t$ and substitute $z=te^{-y}$, so that $y=\ln t-\ln z$ and $|dy|=dz/z$:

$$-\frac{dS}{d\ln t}=\int f(y)\,z e^{-z}\,dy=\int_0^\infty f(\ln t-\ln z)\,e^{-z}dz .$$

Under the weight $e^{-z}$, $\ln z$ has mean $-\gamma$, with $\gamma=0.577$, and variance $\pi^2/6$. Expanding a broad $f$ about $\ln t+\gamma$ removes the linear term and leaves $f+(\pi^2/12)f''$. One pulse spans a time $t_p$ centred on $t=(n-\tfrac12)t_p$, and $-dS/dt=(-dS/d\ln t)/t$. To leading order,

$$D_n\approx\frac{f\big(\ln[(n-\tfrac12)t_p]+\gamma\big)}{n-\tfrac12}.$$

Within this train $f$ changes slowly with $\ln n$, so the denominator dominates. In much longer trains $f$ itself falls, and the decline becomes steeper than $1/n$. The computed products $(n-\tfrac12)D_n$ are 0.143, 0.152, 0.149 and 0.136 for $n=4,8,16,32$, while $D_n$ itself falls ninefold.

At the centre of a Gaussian $f$ of width $\sigma$, $f''=-f/\sigma^2$, so the formula is too large by about $\pi^2/(12\sigma^2)$ relative to itself. For $\sigma=12$ this predicts 0.00571, and direct integration gives 0.00563. The example is narrower, with $\sigma\approx2\times9.77\times0.6/5.0=2.3$, and the formula exceeds the computed update by 13% at $n=8$ and 5% at $n=32$.

## Third contribution: a falling field

The charge balance also shows a rival cause. As $V_g$ rises by up to 0.129 V at fixed applied voltage, $V_F=V-V_g$ falls by the same amount. Across 10 nm this is 0.129 MV/cm, or 8% of the initial field, and the switching time depends exponentially on $1/E^2$.

For the identical grains above, feedback lowers the last/first ratio from 0.35 to 0.23. This is far from the 0.024 produced by the spread, and identical grains chosen to end at the same switched fraction as the distributed grains under feedback still give 0.18. The ratio alone does not exclude feedback, however. Identical grains with $p=0.179$ at the initial field give, with feedback, updates of 0.161 and about 0.005, a ratio of 0.030 instead of 0.002, because the falling field preserves the pool. They differ from the distributed grains in leaving 10% unswitched rather than 44%. For the distributed grains the ratio changes from 0.024 to 0.022, while the total switched fraction drops from 0.66 to 0.56. In this device feedback costs conductance range more than it changes the ratio of updates. The opening values become 9.9 and 0.21 µS.

## What a stronger pulse reveals

At fixed film field, a 33rd pulse of 2.07 MV/cm restores the first update. It must switch $0.179/0.338=53\%$ of the survivors, so its field lies close to their mean threshold.

Restoration does not by itself prove selection. The identical grains of the table, with activation field 5.13 MV/cm, regain their own first update of 0.033 when a pulse switches $0.0333/0.338=9.9\%$ of the survivors. This requires $t_p/\tau=-\ln(1-0.099)=0.104$, and hence a field of $5.13/\sqrt{\ln(1000/0.104)}=1.69$ MV/cm. The evidence for selection lies in the fall of $D_n/S_{n-1}$ from 0.179 to 0.013. Without feedback, identical memoryless grains would keep that quotient constant. With feedback it falls for them too. At $r=100$ it drops only to 0.30–0.45 of its first value for $p$ between 0.179 and 0.033, well short of the 0.07 above. At $r=30$, where the swing is 0.42 V, identical grains with $p=0.179$ reach 0.064 and leave 44% unswitched, imitating the spread. The quotient is evidence for selection only when feedback is known to be small.

## Where the result fails

The shrinkage holds for mean updates. In one device the first pulse switches $72\pm8$ grains and the last $1.7\pm1.3$. The chance that the last pulse switches none is $(1-0.00433)^{400}\approx18\%$, so a single device need not show a monotonic sequence. A simulated array of 1000 devices gave a mean last update of 0.0044, against the calculated 0.0043.

Memory within a grain can reverse the early trend. Suppose switching needs two successive events, each with mean waiting time $\tau/2$. With $x=t_p/\tau$, survival means fewer than two events:

$$S_n=(1+2xn)e^{-2xn}\approx1-2x^2n^2\quad(xn\ll1).$$

Then $D_1\approx2x^2$ and $D_2\approx6x^2$: the second update is about three times the first. The identical grains of the table give 0.0022 and 0.0062. The distributed grains still give a decrease, from 0.132 to 0.077, so a broad spread can hide this memory.

## Beside real devices

The film thickness, polarization, permittivity and fields are round values in the rough range of hafnium-zirconium oxide capacitors. The area ratio of 100 is far from a compact cell: it needs a gate 2 µm square. It was chosen to keep feedback small. With equal areas the same formula gives a swing of $30/(2.66+2.30)=6$ V, more than the 1.55 V applied, so the fixed-field treatment would fail. The gate oxide is also assumed not to leak. Its capacitance corresponds to 1.5 nm of SiO₂, through which electrons can tunnel onto the floating gate and cancel the stored signal, possibly within microseconds or less, which is the time scale of the 3.2 µs of pulses itself. A lasting memory would need a physically thicker insulator, for instance one of higher permittivity with the same capacitance. In transistors with the ferroelectric directly in the gate stack, trapped charge also matters, and it is absent here. Electrostatic coupling between neighbouring grains is neglected and has not been sized.

Temperature moves the numbers strongly. If the exponent $(E_a/E)^2$ is a fixed barrier divided by thermal energy, going from 300 to 358 K doubles the first update to 0.36 and lowers the last/first ratio to 0.008. The linear read-out is an idealization: in a real transistor the slope can vary by several percent or more over the range used. If all the switching heat of the first pulse stayed in the film, the temperature would rise by about 3 K. With the same fixed barrier, a film 3 K warmer from the start would give a first update about 5% larger. The pulse field is 0.4 of a rough breakdown field of 4 MV/cm. The remaining values are in the numerical output.

## Computed values

```
tau0 0.1 ns; pulse 100 ns; pulses 32
pulse field 1.60 MV/cm; top voltage 1.553 V
activation field mean 5.00, sd 0.60 MV/cm
film 10 nm, permittivity 30, 2Pr 30 uC/cm2
capacitor side 200 nm, grain side 10 nm, grains 400
area ratio 100; SiO2 1.5 nm, permittivity 3.9
mobility 200 cm2/Vs; transistor threshold -0.30 V
capacitance: film 2.656, oxide 2.302 uF/cm2
median grain: tau 1.742 us, p 0.0558
pulse n: update, pool before, mean p of survivors, conductance step
  n=1: 0.17925, 1.0000, 0.17925, 10.6326 uS
  n=2: 0.08011, 0.8207, 0.09761, 4.7518 uS
  n=4: 0.04075, 0.6867, 0.05935, 2.4174 uS
  n=8: 0.02029, 0.5627, 0.03607, 1.2038 uS
  n=16: 0.00964, 0.4471, 0.02156, 0.5716 uS
  n=32: 0.00433, 0.3425, 0.01263, 0.2567 uS
sampled array updates, n=1 and 32: 0.17871, 0.00441
first pulse: Var(p) 0.06701, depletion term 0.1793, selection term 0.3738
update ratio 2nd/1st 0.4469; last/first 0.0241
last/first factors: pool 0.3425, mean p 0.0705
switched after train 0.6618; left 0.3382
mean one-pulse threshold: start 1.854, survivors 2.072 MV/cm
identical grains, same end: p 0.03331, activation 5.133 MV/cm
  first 0.03331, last 0.01165, ratio 0.3499
broad law / computed update: n=8 1.126, n=32 1.049
broad-law error at sigma=12: 0.005626, leading formula 0.005712
field restoring first update at pulse 33: 2.072 MV/cm
floating-gate swing for full switching 128.8 mV
conductance start 108.47, after train 147.72, full range 59.32 uS
field feedback at full switching 0.1288 MV/cm
with feedback: first 0.16639, last 0.00358, ratio 0.0215, total 0.5566
identical grains with feedback: last/first 0.2331
grains per device, first pulse: 71.70 +- 7.67 (sampled sd 7.91)
grains per device, last pulse: 1.73 +- 1.31 (sampled sd 1.33)
two-event identical grains: updates 0.00219, 0.00620
two-event broad grains: updates 0.13218, 0.07725
at 358 K, barrier fixed (reference 300 K): first 0.3637, last/first 0.0076
read slope at lowest overdrive / ideal 0.9896
rough leakage 1e-04 A/cm2: charge / 2Pr 1.1e-05
pulse field / rough breakdown field (4 MV/cm) 0.40
heating bound, first pulse 3.19 K (rough heat capacity 2.7 J/cm3K)
largest rest field 0.0644 MV/cm; back-switching exponent 2468
```
